# Sharp moisture fronts from irreversible, saturable trapping in a thick film: test program

```python
"""Moisture front in a film with irreversible, saturable trapping.

Result under test: the filled depth X = (trapped amount per area)/N tends to
    x_f = sqrt(2 D c0 t / N)
when c0/N << 1, k c0 t >> 1 and x_f is less than the film thickness.
D: diffusivity of mobile water; c0: its surface concentration;
N: site density; k: capture coefficient; t: time.
Scaled variables: depth x/ell with ell = sqrt(D/(k N)), time tau = k c0 t,
mobile water a = c/c0, site filling theta = s/N, ratio = c0/N.
The scaled balance is ratio*da/dtau = a'' - dtheta/dtau, with
dtheta/dtau = a (1-theta) - release*theta; release = 0 if irreversible.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import erf


def simulate(ratio, length, step, times, release=0.0, slowing=0.0):
    """Solve the two original balances; the back of the film is sealed.

    The local diffusivity is D*(1 - slowing*theta).
    """
    cells = int(round(length / step))
    depth = np.linspace(0.0, length, cells + 1)
    start = np.zeros(2 * (cells + 1))
    start[0] = 1.0

    def rate(_, state):
        mobile, filling = state[0::2], state[1::2]
        capture = mobile * (1 - filling) - release * filling
        diffusivity = 1 - slowing * filling
        flux = -0.5 * (diffusivity[1:] + diffusivity[:-1]) * np.diff(mobile) / step
        gain = np.zeros(cells + 1)
        gain[1:-1] = (flux[:-1] - flux[1:]) / step
        gain[-1] = 2 * flux[-1] / step
        change = np.empty_like(state)
        change[0::2] = (gain - capture) / ratio
        change[0] = 0.0
        change[1::2] = capture
        return change

    answer = solve_ivp(rate, (0.0, times[-1]), start, method="LSODA",
                       t_eval=times, rtol=1e-5, atol=1e-7, lband=3, uband=3)
    assert answer.success
    return depth, answer.y[0::2].T, answer.y[1::2].T


def integral(values, depth):
    return np.sum(0.5 * (values[1:] + values[:-1]) * np.diff(depth))


def crossing(level, filling, depth):
    return np.interp(level, filling[::-1], depth[::-1])


def edge_width(filling, depth):
    top = filling[0]
    return crossing(0.1 * top, filling, depth) - crossing(0.9 * top, filling, depth)


def profile_distance(low, high):
    """Scaled distance between two values of w = -ln(1-theta)."""
    return quad(lambda w: 1 / np.sqrt(2 * (w + np.expm1(-w))), low, high,
                limit=200)[0]


def uptake_depth(tau):
    return np.sqrt(2 * (tau + np.expm1(-tau)))


def stefan_root(ratio):
    return brentq(lambda z: np.sqrt(np.pi) * z * np.exp(z * z) * erf(z) - ratio,
                  1e-8, 3.0, xtol=1e-14)


# Rough model inputs for a deposited oxide in humid room air; they suit only
# a film whose pores form no open channels, since vapour in open nanopores
# would carry far more water than D*c0 allows
D = 1e-12              # cm2/s
c0 = 1e19              # 1/cm3
N = 1e21               # 1/cm3
k = 1e-21              # cm3/s
thickness = 1000.0     # nm
hours = 24.0
T_room, T_warm, T_bake = 298.15, 358.15, 673.15   # K
release_barrier = 1.2  # eV
attempt_rate = 1e13    # 1/s
diffusion_barrier = 0.5  # eV
vapour_pressure = 12.0   # Torr
air_diffusivity = 0.25   # cm2/s
air_layer = 1.0          # cm
capture_radius = 0.3     # nm
slowing = 0.3

nm_per_cm = 1e7
seconds = hours * 3600
ratio = c0 / N
ell = np.sqrt(D / (k * N)) * nm_per_cm
tau = k * c0 * seconds
front = np.sqrt(2 * D * c0 * seconds / N) * nm_per_cm
breakthrough = N * (thickness / nm_per_cm) ** 2 / (2 * D * c0)
tau_break = k * c0 * breakthrough
kT_eV = const.k * T_room / const.e
release_rate = attempt_rate * np.exp(-release_barrier / kT_eV)
bake_rate = attempt_rate * np.exp(-release_barrier * const.e / (const.k * T_bake))
release = release_rate / (k * c0)

# Very dilute mobile water: uptake, edge position and edge width
fine_times = np.array([1.0, 10.0, 200.0])
xf, af, sf = simulate(1e-3, 30.0, 0.1, fine_times)
fine_uptake = np.array([integral(s, xf) for s in sf])
assert np.allclose(fine_uptake, uptake_depth(fine_times), rtol=5e-3)
half_predicted = profile_distance(np.log(2), fine_times[-1])
assert abs(crossing(0.5, sf[-1], xf) - half_predicted) < 0.05
width_predicted = profile_distance(-np.log(0.9), -np.log(0.1))
assert abs(edge_width(sf[-1], xf) / width_predicted - 1) < 0.01

# The example film, before and after the front reaches its back
times = np.array([tau / 4, tau, 0.8 * tau_break, 1.5 * tau_break])
x, a, s = simulate(ratio, thickness / ell, 0.25, times)
uptake = np.array([integral(row, x) for row in s])
for index in range(3):
    moment = integral(x * (ratio * a[index] + s[index]), x)
    assert abs(moment / times[index] - 1) < 1e-3
    assert abs(uptake[index] / np.sqrt(2 * times[index]) - 1) < 5e-3
assert abs(uptake[1] / uptake[0] - 2) < 0.01
assert abs(uptake[3] * ell / thickness - 1) < 1e-3
widths = [edge_width(s[i], x) for i in range(3)]
assert np.allclose(widths, width_predicted, rtol=0.02)
behind = x < uptake[1] - 5
line_error = np.max(np.abs(a[1][behind] - (1 - x[behind] / uptake[1])))
assert line_error < 5e-3

# Finite c0/N: small-ratio expansion and a case where the simple law fails
for small in (0.01, 0.05, 0.1):
    relative = 2 * stefan_root(small) / np.sqrt(2 * small)
    assert abs(relative - (1 - small / 6)) < 0.1 * small ** 2
big_time = 1000.0
xb, ab, sb = simulate(1.0, 60.0, 0.25, np.array([big_time]))
big_uptake = integral(sb[0], xb)
root = stefan_root(1.0)
big_front = 2 * root * np.sqrt(big_time)
assert abs(big_uptake / big_front - 1) < 0.01
big_ratio = big_uptake / np.sqrt(2 * big_time)
assert big_ratio < 0.9
inside = xb < big_front - 5
similarity = 1 - erf(root * xb[inside] / big_front) / erf(root)
assert np.max(np.abs(ab[0][inside] - similarity)) < 0.01

# Strong release: same first moment, but a spreading profile
loose_times = np.array([100.0, 400.0])
xr, ar, sr = simulate(ratio, 200.0, 0.5, loose_times, release=2.0)
for index, moment_time in enumerate(loose_times):
    moment = integral(xr * (ratio * ar[index] + sr[index]), xr)
    assert abs(moment / moment_time - 1) < 2e-3
loose_growth = edge_width(sr[1], xr) / edge_width(sr[0], xr)
assert 1.9 < loose_growth < 2.1

# Estimated release of the example, and slower diffusion in filled material
xe, ae, se = simulate(ratio, 60.0, 0.25, np.array([tau]), release=release)
assert abs(integral(se[0], xe) / uptake[1] - 1) < 1e-3
xs, as_, ss = simulate(ratio, 60.0, 0.25, np.array([tau]), slowing=slowing)
slow_uptake = integral(ss[0], xs)
assert abs(slow_uptake / np.sqrt(2 * tau * (1 - slowing)) - 1) < 0.02

# The upper bound must hold in every run
for run_times, run_depth, run_filling in (
        (fine_times, xf, sf), (times, x, s), ([big_time], xb, sb),
        (loose_times, xr, sr), ([tau], xe, se), ([tau], xs, ss)):
    for moment_time, row in zip(run_times, run_filling):
        assert integral(row, run_depth) <= np.sqrt(2 * moment_time) * (1 + 1e-4)

# Sizes of neglected effects
warm_factor = np.exp(diffusion_barrier * const.e / const.k
                     * (1 / T_room - 1 / T_warm) / 2)
gas_density = vapour_pressure * const.torr / (const.k * T_room) * 1e-6
supply = air_diffusivity * gas_density / air_layer
demand = D * c0 / (front / nm_per_cm)
capture_limit = 4 * np.pi * D * capture_radius / nm_per_cm
site_spacing = N ** (-1 / 3) * nm_per_cm
assert supply > 100 * demand and k < capture_limit and site_spacing < ell
water_mass = 18.015 / const.N_A
areal = N * front / nm_per_cm
half_lead = profile_distance(np.log(2), tau) - uptake_depth(tau)


def show(label, value, unit="", form=".4g"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("Diffusivity D", D, "cm2/s")
show("Surface mobile concentration c0", c0, "cm^-3")
show("Site density N", N, "cm^-3")
show("Capture coefficient k", k, "cm3/s")
show("Film thickness", thickness, "nm")
show("Exposure time", hours, "h")
show("Ratio c0/N", ratio)
show("Capture length ell", ell, "nm")
show("Scaled time k c0 t", tau)
show("Front depth, simple law", front, "nm", ".1f")
show("Front depth, simple law", front / 1000, "um", ".4f")
show("Depth with finite capture rate only", uptake_depth(tau) * ell, "nm", ".1f")
show("Depth with finite c0/N only",
     2 * stefan_root(ratio) * np.sqrt(D * seconds) * nm_per_cm, "nm", ".1f")
show("Filled depth, simulation", uptake[1] * ell, "nm", ".1f")
show("Filled depth at 6 h, simulation", uptake[0] * ell, "nm", ".1f")
show("Trap-free diffusion length sqrt(D t)", np.sqrt(D * seconds) * nm_per_cm, "nm", ".0f")
show("Edge width 10-90 %, formula", width_predicted * ell, "nm", ".1f")
show("Edge width 10-90 %, simulation 24 h", widths[1] * ell, "nm", ".1f")
show("Edge width / front depth", width_predicted * ell / front, "", ".3f")
show("Half-filled point minus filled depth", half_lead * ell, "nm", ".2f")
show("Largest error of linear mobile profile", line_error, "c0", ".1e")
show("Trapped water per area, simple law", areal, "cm^-2", ".3e")
show("Trapped mass per area", areal * water_mass * 1e6, "ug/cm2", ".3f")
show("Breakthrough time", breakthrough / 86400, "days", ".2f")
show("Filled depth at 0.8 breakthrough", uptake[2] * ell, "nm", ".1f")
show("Filled depth at 1.5 breakthrough", uptake[3] * ell, "nm", ".1f")
show("Simple law at 1.5 breakthrough", np.sqrt(2 * times[3]) * ell, "nm", ".1f")
show("Case c0=N: lambda", root, "", ".4f")
show("Case c0=N: simulated depth / simple law", big_ratio, "", ".3f")
show("Strong release k_d/(k c0)", 2.0)
show("Strong release: width growth, 4x time", loose_growth, "", ".3f")
show("Assumed release barrier", release_barrier, "eV")
show("Assumed attempt rate", attempt_rate, "s^-1")
show("Release rate at 298 K", release_rate, "s^-1", ".1e")
show("Release rate / filling rate k c0", release, "", ".1e")
show("Release rate times exposure", release_rate * seconds, "", ".1e")
show("Release rate at 673 K", bake_rate, "s^-1", ".1e")
show("Assumed slowing in filled layer", 100 * slowing, "%")
show("Filled depth with this slowing", slow_uptake * ell, "nm", ".1f")
show("Assumed diffusion barrier", diffusion_barrier, "eV")
show("Depth factor 298 to 358 K, same c0", warm_factor, "", ".2f")
show("Water vapour pressure", vapour_pressure, "Torr")
show("Still-air layer", air_layer, "cm")
show("Vapour diffusivity in air", air_diffusivity, "cm2/s")
show("Largest supply through air", supply, "cm^-2 s^-1", ".1e")
show("Demand of film at 24 h", demand, "cm^-2 s^-1", ".1e")
show("Assumed capture radius", capture_radius, "nm")
show("Diffusion limit on k", capture_limit, "cm3/s", ".1e")
show("Mean site spacing", site_spacing, "nm", ".2f")
print("finished without a failed check")
```

Running it gives:

```
Diffusivity D: 1e-12 cm2/s
Surface mobile concentration c0: 1e+19 cm^-3
Site density N: 1e+21 cm^-3
Capture coefficient k: 1e-21 cm3/s
Film thickness: 1000 nm
Exposure time: 24 h
Ratio c0/N: 0.01
Capture length ell: 10 nm
Scaled time k c0 t: 864
Front depth, simple law: 415.7 nm
Front depth, simple law: 0.4157 um
Depth with finite capture rate only: 415.5 nm
Depth with finite c0/N only: 415.0 nm
Filled depth, simulation: 414.8 nm
Filled depth at 6 h, simulation: 207.0 nm
Trap-free diffusion length sqrt(D t): 2939 nm
Edge width 10-90 %, formula: 34.5 nm
Edge width 10-90 %, simulation 24 h: 34.6 nm
Edge width / front depth: 0.083
Half-filled point minus filled depth: -1.61 nm
Largest error of linear mobile profile: 6.4e-04 c0
Trapped water per area, simple law: 4.157e+16 cm^-2
Trapped mass per area: 1.244 ug/cm2
Breakthrough time: 5.79 days
Filled depth at 0.8 breakthrough: 892.8 nm
Filled depth at 1.5 breakthrough: 1000.0 nm
Simple law at 1.5 breakthrough: 1224.7 nm
Case c0=N: lambda: 0.6201
Case c0=N: simulated depth / simple law: 0.876
Strong release k_d/(k c0): 2
Strong release: width growth, 4x time: 1.999
Assumed release barrier: 1.2 eV
Assumed attempt rate: 1e+13 s^-1
Release rate at 298 K: 5.2e-08 s^-1
Release rate / filling rate k c0: 5.2e-06
Release rate times exposure: 4.5e-03
Release rate at 673 K: 1.0e+04 s^-1
Assumed slowing in filled layer: 30 %
Filled depth with this slowing: 349.5 nm
Assumed diffusion barrier: 0.5 eV
Depth factor 298 to 358 K, same c0: 5.10
Water vapour pressure: 12 Torr
Still-air layer: 1 cm
Vapour diffusivity in air: 0.25 cm2/s
Largest supply through air: 9.7e+16 cm^-2 s^-1
Demand of film at 24 h: 2.4e+11 cm^-2 s^-1
Assumed capture radius: 0.3 nm
Diffusion limit on k: 3.8e-19 cm3/s
Mean site spacing: 1.00 nm
finished without a failed check
```
